**Partial-wave convergence of singlet and triplet pair energies**

The program examines the result that omitting partial waves $l>L$ leaves an energy error proportional to $(L+1)^{-3}$ for singlet pairs with nonzero coalescence amplitude and $(L+1)^{-5}$ for triplet pairs with a linear zero. With $\lambda=l+1/2$, the corresponding second-order increments are $-A\lambda^{-4}$ and $-A\lambda^{-6}$. It asserts that the derived coefficients $A$ agree with explicit sums over radial states, and that the cusp factors are close to 1/2 and 1/4. It also asserts bounds on the truncation exponents, which come out as 2.93 and 4.77 between $L=4$ and $L=6$, and that the matching power extrapolates the $1s^2$ singlet and the $1s2s$ triplet better than the other power. For helium, full configuration interaction with 12 radial functions per $l$ gives increment exponents of 4.11 for the singlet and 5.99 for the triplet between $l=3$ and $l=6$, within the asserted windows. The last digit is not converged in the radial basis: 24 functions per $l$ lower the singlet exponent to 4.09. For neon, the program asserts that the CCSD singlet and triplet parts add up to the correlation energy and that the triplet part converges faster from one basis to the next. The neon step ratios, 0.401 and 0.311, nevertheless differ from those of pure $X^{-3}$ and $X^{-5}$ laws in the cardinal number $X$, so the output does not establish those laws for these basis sets.

## Check in Python

```python
# Result under test: if partial waves l > L are left out of a pair function,
# the energy error falls as (L+1)^-3 for singlet pairs (finite at coalescence)
# and as (L+1)^-5 for triplet pairs (linear zero at coalescence).
# Symbols: l partial wave, lam = l + 1/2, r1 and r2 electron radii,
# F(r1,r2) radial pair function (4 pi times the spatial pair function),
# e_l second-order energy increment, A its coefficient in -A lam^-p.
# Hartree atomic units; hydrogenic pairs have nuclear charge 1.
import numpy as np
from scipy.constants import physical_constants, N_A
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.special import eval_genlaguerre, eval_legendre, zeta
from pyscf import gto, scf, cc


def R1(r):
    return 2 * np.exp(-r)


def R2(r):
    return (1 - r / 2) * np.exp(-r / 2) / np.sqrt(2)


def dR2(r):
    return (-1 + r / 4) * np.exp(-r / 2) / np.sqrt(2)


PAIRS = {
    "1s1s singlet": (lambda a, b: R1(a) * R1(b), -1.0, 4),
    "1s2s singlet": (lambda a, b: (R1(a) * R2(b) + R2(a) * R1(b)) / np.sqrt(2),
                     -0.625, 4),
    "1s2s triplet": (lambda a, b: (R1(a) * R2(b) - R2(a) * R1(b)) / np.sqrt(2),
                     -0.625, 6),
}


def r12_wave(l, a, b):
    """Coefficient of P_l in the Legendre expansion of r12."""
    lo, hi = min(a, b), max(a, b)
    return (lo / hi)**l * (lo**2 / hi / (2 * l + 3) - hi / (2 * l - 1))


def second_order(l, step, cusp=False):
    """Sum over all radial product states on a logarithmic grid."""
    r = np.exp(np.arange(-4.0, 3.7, step))
    diagonal = (1 / step**2 + (l + 0.5)**2 / 2 - r) / r**2
    off = -1 / (2 * step**2 * r[:-1] * r[1:])
    eps, vec = eigh_tridiagonal(diagonal, off)
    a, b = r[:, None], r[None, :]
    lo, hi = np.minimum(a, b), np.maximum(a, b)
    weight = step * (a * b)**1.5
    kernel = (lo / hi)**l / hi * weight
    energies, factors = {}, {}
    for name, (F, e0, _) in PAIRS.items():
        coupling = vec.T @ (kernel * F(a, b)) @ vec
        gap = eps[:, None] + eps[None, :] - e0
        energies[name] = -np.sum(coupling**2 / gap) / (2 * l + 1)
        if cusp:
            i = int(np.argmin(abs(r - 1.5)))
            j = i + 4
            u = -(vec[i] @ (coupling / gap) @ vec[j]) / weight[i, j]
            factors[name] = u / (F(r[i], r[j]) * r12_wave(l, r[i], r[j]))
    return energies, factors


# Legendre expansion of r12, against direct angular quadrature
x_ang, w_ang = np.polynomial.legendre.leggauss(80)
for l in (1, 4, 7):
    direct = (l + 0.5) * np.sum(
        w_ang * np.sqrt(1 + 1.5**2 - 3 * x_ang) * eval_legendre(l, x_ang))
    assert abs(direct - r12_wave(l, 1.0, 1.5)) < 1e-10

# Second-order increments; grid error of order step^2 removed
LMAX = 14
increments = {name: {} for name in PAIRS}
for l in range(1, LMAX + 1):
    coarse, _ = second_order(l, 0.03)
    fine, cusp_factor = second_order(l, 0.015, cusp=(l == LMAX))
    for name in PAIRS:
        increments[name][l] = (4 * fine[name] - coarse[name]) / 3

print("Second-order pairs, nuclear charge 1")
A = {}
for name, (F, _, power) in PAIRS.items():
    if power == 4:
        A[name] = 3 / 8 * quad(lambda r: r**5 * F(r, r)**2, 0, 60)[0]
    else:
        A[name] = 5 / 32 * quad(
            lambda r: r**7 * (-R1(r) * R2(r) - R1(r) * dR2(r))**2 / 2, 0, 60)[0]
    ls = np.array([8, 11, 14])
    scaled = [-increments[name][l] * (l + 0.5)**power for l in ls]
    limit = np.polyfit((ls + 0.5)**-2.0, scaled, 2)[-1]
    # the fit leaves terms of order lam^-6 and the sums a grid error; the
    # 1s2s singlet, whose coalescence density has a node, gets a wider margin
    tolerance = 0.02 if name == "1s2s singlet" else 0.005
    print(f"{name}: A formula {A[name]:.6f}, from sums {limit:.6f} hartree")
    assert abs(limit / A[name] - 1) < tolerance
for name, expected in (("1s1s singlet", 0.5), ("1s2s triplet", 0.25)):
    print(f"{name}: u_l/(F r12_l) at l=14, r near 1.5 bohr: "
          f"{cusp_factor[name]:.4f}")
    # finite l and finite grid each leave errors of about one percent
    assert abs(cusp_factor[name] / expected - 1) < 0.05

# Sum over omitted waves: midpoint rule against the exact infinite sum
for p, bound in ((4, 0.012), (6, 0.03)):
    exact = zeta(p, 7.5)
    leading = 7.0**(1 - p) / (p - 1)
    print(f"sum of lam^-{p} for l>6: exact {exact:.6e}, leading {leading:.6e}")
    assert abs(exact / leading - 1) < bound


def extrapolate(e1, e2, x1, x2, p):
    return (x2**p * e2 - x1**p * e1) / (x2**p - x1**p)


for name in ("1s1s singlet", "1s2s triplet"):
    power = PAIRS[name][2]
    error = {}
    for L in range(2, 7):
        # explicit sum to l=14; the asymptotic law supplies the rest, about a
        # tenth of the singlet error at L=6 and a smaller share of the others
        error[L] = (-sum(increments[name][l] for l in range(L + 1, LMAX + 1))
                    + A[name] * zeta(power, LMAX + 1.5))
        print(f"{name}: truncation error L={L}: {error[L]:.4e} hartree")
    slope = np.log(error[4] / error[6]) / np.log(7 / 5)
    print(f"{name}: error exponent between L=4 and L=6: {slope:.3f}")
    # the triplet approaches its limiting power more slowly
    assert abs(slope - (power - 1)) < (0.2 if power == 4 else 1.0)
    left = {p: extrapolate(error[4], error[5], 5, 6, p) for p in (3, 5)}
    print(f"{name}: error left after L=4,5 extrapolation: "
          f"p=3 {left[3]:.2e}, p=5 {left[5]:.2e} hartree")
    assert abs(left[power - 1]) < abs(left[8 - (power - 1)])


def helium_ci(sign, alpha0, alpha1, lmax=6, n=12, charge=2.0):
    """Lowest S energy for L = 0..lmax; sign +1 singlet, -1 triplet."""
    step = 0.025
    grid = np.exp(np.arange(-6.0, 3.9, step))
    lo = np.minimum(grid[:, None], grid[None, :])
    hi = np.maximum(grid[:, None], grid[None, :])
    multipoles = []
    for k in range(2 * lmax + 1):
        g = (lo / hi)**k / hi
        # end correction of the trapezoidal rule at the kink r1 = r2
        g[np.diag_indices(len(grid))] *= 1 - step * (2 * k + 1) / 12
        multipoles.append(g)
    node, gauss = np.polynomial.laguerre.laggauss(40)
    orbitals, core = [], []
    for l in range(lmax + 1):
        alpha = alpha0 + alpha1 * l

        def radial(x):
            env = x**(l + 1) * np.exp(-x / 2)
            lag = np.array([eval_genlaguerre(k, 2 * l + 2, x)
                            for k in range(n)])
            dlag = np.array([-eval_genlaguerre(k - 1, 2 * l + 3, x) if k
                             else np.zeros_like(x) for k in range(n)])
            slope_x = env * (((l + 1) / x - 0.5) * lag + dlag)
            return env * lag, 2 * alpha * slope_x

        P, dP = radial(node)
        w = gauss * np.exp(node) / (2 * alpha)
        r = node / (2 * alpha)
        norm = np.sqrt(np.sum(w * P**2, axis=1))[:, None]
        P, dP = P / norm, dP / norm
        assert np.allclose((P * w) @ P.T, np.eye(n), atol=1e-8)
        potential = l * (l + 1) / (2 * r**2) - charge / r
        core.append((dP * w) @ dP.T / 2 + (P * w * potential) @ P.T)
        orbitals.append(radial(2 * alpha * grid)[0] / norm)
    assert abs(np.linalg.eigvalsh(core[0])[0] + charge**2 / 2) < 1e-6
    columns = []
    for i in range(n):
        for j in range(i if sign > 0 else i + 1, n):
            c = np.zeros((n, n))
            c[i, j] += 1
            c[j, i] += sign
            columns.append(c.ravel() / np.linalg.norm(c))
    T = np.array(columns).T
    size = T.shape[1]
    H = np.zeros(((lmax + 1) * size,) * 2)
    for l in range(lmax + 1):
        for m in range(l + 1):
            kernel = np.zeros_like(lo)
            for k in range(l - m, l + m + 1, 2):
                angular = 0.5 * np.sum(w_ang * eval_legendre(l, x_ang)
                                       * eval_legendre(m, x_ang)
                                       * eval_legendre(k, x_ang))
                kernel += (np.sqrt((2 * l + 1) * (2 * m + 1)) * angular
                           * multipoles[k])
            density = (orbitals[l][:, None] * orbitals[m][None, :]
                       * step * grid).reshape(n * n, -1)
            V = (density @ kernel @ density.T).reshape(n, n, n, n)
            V = V.transpose(0, 2, 1, 3).reshape(n * n, n * n)
            if l == m:
                V = V + np.kron(core[l], np.eye(n)) + np.kron(np.eye(n), core[l])
            block = T.T @ V @ T
            H[l * size:(l + 1) * size, m * size:(m + 1) * size] = block
            H[m * size:(m + 1) * size, l * size:(l + 1) * size] = block.T
    return np.array([eigh(H[:d, :d], eigvals_only=True,
                          subset_by_index=[0, 0])[0]
                     for d in size * np.arange(1, lmax + 2)])


print("Helium, full CI = CCSD for two electrons, 12 radial functions per l")
ci_slope = {}
for label, sign, a0, a1 in (("singlet", 1, 3.0, 0.9), ("triplet", -1, 1.5, 0.6)):
    energy = helium_ci(sign, a0, a1)
    gain = energy[:-1] - energy[1:]
    assert np.all(gain > 0)
    ci_slope[label] = np.log(gain[2] / gain[5]) / np.log(6.5 / 3.5)
    print(f"He {label}: E(L=0) {energy[0]:.6f}, E(L=6) {energy[6]:.6f} hartree")
    print(f"He {label}: gain at l=3 {gain[2]:.4e}, l=6 {gain[5]:.4e} hartree")
    print(f"He {label}: increment exponent, l=3 to 6: {ci_slope[label]:.3f}")
# l = 3 to 6 is not yet asymptotic, so the windows are wide
assert 3.6 < ci_slope["singlet"] < 4.3
assert 4.8 < ci_slope["triplet"] < 6.8
assert ci_slope["triplet"] - ci_slope["singlet"] > 1.2


def neon_ccsd(basis):
    mol = gto.M(atom="Ne", basis=basis, verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.kernel()
    solver = cc.CCSD(mf, frozen=1)
    eris = solver.ao2mo()
    solver.kernel(eris=eris)
    assert mf.converged and solver.converged
    t1, t2 = solver.t1, solver.t2
    no, nv = t1.shape
    tau = t2 + np.einsum("ia,jb->ijab", t1, t1)
    direct = np.asarray(eris.ovov).reshape(no, nv, no, nv).transpose(0, 2, 1, 3)
    exchange = direct.transpose(0, 1, 3, 2)
    singlet = 0.5 * np.sum(tau * (direct + exchange))
    triplet = 1.5 * np.sum(tau * (direct - exchange))
    assert abs(singlet + triplet - solver.e_corr) < 1e-7
    return singlet, triplet


scf.hf.MUTE_CHKFILE = True
print("Neon, frozen-core CCSD, summed pair energies")
neon = {}
for X, basis in ((3, "cc-pvtz"), (4, "cc-pvqz"), (5, "cc-pv5z")):
    neon[X] = neon_ccsd(basis)
    print(f"Ne X={X}: singlet {neon[X][0]:.6f}, triplet {neon[X][1]:.6f}, "
          f"total {sum(neon[X]):.6f} hartree")
ratio, tq, q5 = [], [], []
for s, (label, p) in enumerate((("singlet", 3), ("triplet", 5))):
    ratio.append((neon[5][s] - neon[4][s]) / (neon[4][s] - neon[3][s]))
    tq.append(extrapolate(neon[3][s], neon[4][s], 3, 4, p))
    q5.append(extrapolate(neon[4][s], neon[5][s], 4, 5, p))
    ideal = (4.0**-p - 5.0**-p) / (3.0**-p - 4.0**-p)
    print(f"Ne {label}: step ratio (5-4)/(4-3): {ratio[s]:.4f}, "
          f"pure X^-{p}: {ideal:.4f}")
    print(f"Ne {label}: limit from X=3,4 {tq[s]:.6f}, "
          f"from X=4,5 {q5[s]:.6f} hartree")
    assert abs(tq[s] - q5[s]) < abs(neon[4][s] - q5[s])
assert ratio[1] < ratio[0]
common = extrapolate(sum(neon[4]), sum(neon[5]), 4, 5, 3)
print(f"Ne total, separate powers, X=3,4: {sum(tq):.6f} hartree")
print(f"Ne total, separate powers, X=4,5: {sum(q5):.6f} hartree")
print(f"Ne total, common power 3, X=4,5: {common:.6f} hartree")
to_kj = physical_constants["Hartree energy"][0] * N_A / 1000
print(f"Ne total, separate powers, X=4,5: {sum(q5) * to_kj:.2f} kJ/mol")
print("done: every assertion held")
```

It prints:

```
Second-order pairs, nuclear charge 1
1s1s singlet: A formula 0.175781, from sums 0.175616 hartree
1s2s singlet: A formula 0.041152, from sums 0.041113 hartree
1s2s triplet: A formula 0.060014, from sums 0.060044 hartree
1s1s singlet: u_l/(F r12_l) at l=14, r near 1.5 bohr: 0.4973
1s2s triplet: u_l/(F r12_l) at l=14, r near 1.5 bohr: 0.2490
sum of lam^-4 for l>6: exact 9.620728e-04, leading 9.718173e-04
sum of lam^-6 for l>6: exact 1.160590e-05, leading 1.189980e-05
1s1s singlet: truncation error L=2: 1.9313e-03 hartree
1s1s singlet: truncation error L=3: 8.5361e-04 hartree
1s1s singlet: truncation error L=4: 4.4752e-04 hartree
1s1s singlet: truncation error L=5: 2.6252e-04 hartree
1s1s singlet: truncation error L=6: 1.6674e-04 hartree
1s1s singlet: error exponent between L=4 and L=6: 2.934
1s1s singlet: error left after L=4,5 extrapolation: p=3 8.41e-06, p=5 1.38e-04 hartree
1s2s triplet: truncation error L=2: 3.2984e-05 hartree
1s2s triplet: truncation error L=3: 9.1206e-06 hartree
1s2s triplet: truncation error L=4: 3.2413e-06 hartree
1s2s triplet: truncation error L=5: 1.3665e-06 hartree
1s2s triplet: truncation error L=6: 6.5185e-07 hartree
1s2s triplet: error exponent between L=4 and L=6: 4.767
1s2s triplet: error left after L=4,5 extrapolation: p=3 -1.21e-06, p=5 1.07e-07 hartree
Helium, full CI = CCSD for two electrons, 12 radial functions per l
He singlet: E(L=0) -2.879026, E(L=6) -2.903638 hartree
He singlet: gain at l=3 5.5273e-04, l=6 4.3446e-05 hartree
He singlet: increment exponent, l=3 to 6: 4.109
He triplet: E(L=0) -2.174263, E(L=6) -2.175227 hartree
He triplet: gain at l=3 6.6845e-06, l=6 1.6356e-07 hartree
He triplet: increment exponent, l=3 to 6: 5.994
Neon, frozen-core CCSD, summed pair energies
Ne X=3: singlet -0.170533, triplet -0.095814, total -0.266347 hartree
Ne X=4: singlet -0.192730, triplet -0.101952, total -0.294682 hartree
Ne X=5: singlet -0.201626, triplet -0.103863, total -0.305489 hartree
Ne singlet: step ratio (5-4)/(4-3): 0.4008, pure X^-3: 0.3561
Ne singlet: limit from X=3,4 -0.208928, from X=4,5 -0.210958 hartree
Ne triplet: step ratio (5-4)/(4-3): 0.3114, pure X^-5: 0.2092
Ne triplet: limit from X=3,4 -0.103862, from X=4,5 -0.104795 hartree
Ne total, separate powers, X=3,4: -0.312790 hartree
Ne total, separate powers, X=4,5: -0.315753 hartree
Ne total, common power 3, X=4,5: -0.316827 hartree
Ne total, separate powers, X=4,5: -829.01 kJ/mol
done: every assertion held
```
